# Free-molecular drag on a sphere with specular or diffuse reflection

A small sphere of radius $a$ is held at rest in a dilute gas that drifts past it with velocity $\mathbf U$. The gas has number density $n$, molecular mass $m$ and temperature $T$. The mean free path is much larger than $a$, so arriving molecules have not been disturbed by those that have just left the sphere. Their velocities are

$$\mathbf c=\mathbf v+\mathbf U,$$

where $\mathbf v$ follows the Maxwell distribution at rest, proportional to $e^{-v^2/c_0^2}$ with $c_0=\sqrt{2kT/m}$. The speed ratio is $s=U/c_0$, and "slow" means $s\ll1$. The sphere does not spin, and its surface neither absorbs nor releases gas on balance. Angle brackets denote averages over the gas distribution, and forces are those exerted on the sphere.

Three averages are used below. With $\xi=v/c_0$, the distribution of speeds is $(4/\sqrt\pi)\,\xi^2e^{-\xi^2}d\xi$, so

$$\bar v=\langle v\rangle=\frac{4c_0}{\sqrt\pi}\int_0^\infty \xi^3e^{-\xi^2}d\xi=\frac{2c_0}{\sqrt\pi}=\sqrt{\frac{8kT}{\pi m}},$$

$$\left\langle \frac1v\right\rangle=\frac{4}{\sqrt\pi\,c_0}\int_0^\infty \xi e^{-\xi^2}d\xi=\frac{2}{\sqrt\pi\,c_0},\qquad \langle\mathbf c\rangle=\mathbf U.$$

## (a) What force do the arriving molecules exert?

*Find the rate at which arriving molecules deliver momentum, before asking how they leave.*

**Solution.** Divide the gas into parallel beams, each with one velocity $\mathbf c$. A beam of number density $dn$ sees the sphere as a disk of area $\pi a^2$ and strikes it at the rate $dn\,|\mathbf c|\,\pi a^2$. Each molecule brings momentum $m\mathbf c$. Summing over beams gives

$$\mathbf F_{\rm in}=nm\pi a^2\langle|\mathbf c|\mathbf c\rangle. \tag{1}$$

A sphere is convex, so a molecule that has left it does not strike it again. The total force is therefore $\mathbf F_{\rm in}$ minus the momentum carried away per unit time.

## (b) What is the drag for specular reflection?

*Find the momentum carried away by mirror-like reflection, then the force to first order in $U$ and the size of the next correction.*

**Solution.** Let $\mathbf N$ be the outward normal where a molecule hits, and $\theta$ the angle between $\mathbf c$ and $-\mathbf N$. Reflection reverses the normal velocity:

$$\mathbf c'=\mathbf c-2(\mathbf c\cdot\mathbf N)\mathbf N.$$

Since $\mathbf c\cdot\mathbf N=-|\mathbf c|\cos\theta$, the component of $\mathbf c'$ along the incoming beam is $|\mathbf c|(1-2\cos^2\theta)$.

Molecules with impact parameter $b=a\sin\theta$ form a fraction $2\pi b\,db/(\pi a^2)=2\sin\theta\cos\theta\,d\theta$ of the beam. The mean outgoing component is

$$|\mathbf c|\int_0^{\pi/2}(1-2\cos^2\theta)\,2\sin\theta\cos\theta\,d\theta
=|\mathbf c|\left(1-4\cdot\tfrac14\right)=0.$$

The components across the beam cancel by rotation about its axis. The reflected molecules carry away no net momentum, whatever the beam speed, and so $\mathbf F_{\rm spec}=\mathbf F_{\rm in}$.

For small $U$,

$$|\mathbf c|=\sqrt{v^2+2\mathbf v\cdot\mathbf U+U^2}=v+\frac{\mathbf v\cdot\mathbf U}{v}+O(U^2),$$

$$|\mathbf c|\mathbf c=v\mathbf v+v\mathbf U+\frac{\mathbf v(\mathbf v\cdot\mathbf U)}{v}+O(U^2).$$

The first term averages to zero because it is odd in $\mathbf v$. In the third, isotropy gives $\langle v_iv_j/v\rangle=\delta_{ij}\bar v/3$. Hence $\langle|\mathbf c|\mathbf c\rangle=(1+\tfrac13)\bar v\mathbf U$, and

$$\boxed{\mathbf F_{\rm spec}=\frac{4\pi}{3}a^2nm\bar v\,\mathbf U}\qquad(s\ll1). \tag{2}$$

To find the next term, use $\nabla_{\mathbf U}|\mathbf v+\mathbf U|^3=3|\mathbf c|\mathbf c$. Averaging the cube over the directions of $\mathbf v$, for $v>U$, gives

$$\frac12\int_{-1}^{1}(v^2+U^2+2vU\mu)^{3/2}d\mu
=\frac{(v+U)^5-(v-U)^5}{10vU}
=v^3+2vU^2+\frac{U^4}{5v}.$$

Molecules with $v<U$ are a fraction of order $s^3$. For them $(v-U)^5$ must be replaced by $(U-v)^5$, so this expression is too large by $(U-v)^5/(5vU)$, which vanishes at $v=U$ and grows like $U^4/5v$ as $v\to0$. The weight $v^2dv$ keeps this integrable, so their total effect is of order $c_0^3s^6$, beyond the $U^4$ term. Averaging over $v$, differentiating with respect to $U$ and dividing by 3 gives

$$|\langle|\mathbf c|\mathbf c\rangle|=\frac43\bar vU+\frac4{15}U^3\left\langle\frac1v\right\rangle+\dots
=\frac43\bar vU\left(1+\frac{s^2}{5}+\dots\right),$$

because $\langle1/v\rangle/\bar v=1/c_0^2$.

## (c) What changes if the surface reflects diffusely at the gas temperature?

*Each surface element now re-emits molecules at the rate at which they arrive there, with the velocity distribution of gas effusing from a reservoir at $T$. Find the drag and its ratio to (2).*

**Solution.** The arriving momentum is still (1). The emitted molecules have no mean tangential velocity. Their normal velocity $x$ is distributed as $x e^{-x^2/c_0^2}$, where the factor $x$ appears because fast molecules cross a surface more often. The mean normal velocity is

$$w=\frac{\int_0^\infty x^2e^{-x^2/c_0^2}dx}{\int_0^\infty xe^{-x^2/c_0^2}dx}
=\frac{\sqrt\pi\,c_0^3/4}{c_0^2/2}=\frac{\sqrt\pi}{2}c_0=\sqrt{\frac{\pi kT}{2m}}.$$

Each departure gives the sphere a mean recoil $-mw\mathbf N$. A beam strikes unit area of its lit hemisphere at the rate $dn\,|\mathbf c|\cos\theta$. The vector $-\mathbf N$ has component $\cos\theta$ along the beam, and the transverse parts cancel. The recoil force due to one beam is therefore

$$dn\,mw\,\mathbf c\;2\pi a^2\int_0^{\pi/2}\cos^2\theta\sin\theta\,d\theta
=dn\,mw\,\frac{2\pi a^2}{3}\,\mathbf c.$$

This is linear in $\mathbf c$, so the sum over beams needs only $\langle\mathbf c\rangle=\mathbf U$:

$$\mathbf F_{\rm rec}=\frac{2\pi}{3}a^2nmw\,\mathbf U. \tag{3}$$

The recoil acts along the drift. The upstream side receives more molecules than the downstream side, so it also emits more, and their departure pushes the sphere downstream. Dividing (3) by (2),

$$\frac{F_{\rm rec}}{F_{\rm spec}}=\frac{w}{2\bar v}
=\frac{\sqrt\pi\,c_0/2}{4c_0/\sqrt\pi}=\frac{\pi}{8},$$

$$\boxed{\mathbf F_{\rm diff}=\left(1+\frac{\pi}{8}\right)\mathbf F_{\rm spec}}\qquad(s\ll1). \tag{4}$$

The factor is 1.3927. A direct integration of momentum exchange over velocities and surface elements, without the division into beams, gives 1.392699 at $s=0.001$.

The ratio belongs to the slow limit. With the surface held at $T$, (3) is linear in $U$ at any speed, while the specular drag grows faster than linearly. At $s=1.5$ the same integration gives a ratio of 1.282.

## (d) How much does the surface condition matter?

*Treat a surface at another uniform temperature $T_w$, a surface that reflects only a fraction $\alpha$ diffusely, and a surface that conducts no heat. When may a real sphere be called isothermal?*

**Solution.** A uniform surface temperature changes $w$ by $\sqrt{T_w/T}$ but leaves the arrivals unchanged. If a fraction $\alpha$ of impacts, chosen independently of velocity and position, is diffuse and the rest specular, only that fraction produces the recoil (3). Thus, for $s\ll1$,

$$\frac{F}{F_{\rm spec}}=1+\alpha\frac{\pi}{8}\sqrt{\frac{T_w}{T}}. \tag{5}$$

For a surface that conducts no heat, the local energy balance is needed. Take a monatomic gas, and let $u=-\mathbf U\cdot\mathbf N$ be the drift component into the surface. The inward velocity $x$ then has the distribution $g(x-u)$, where $g$ is a Gaussian of variance $kT/m$. The arrival rate per unit area is

$$\Gamma=n\int_0^\infty xg(x-u)\,dx=\frac{n\bar v}{4}+\frac{nu}{2}+O(u^2).$$

The linear term follows by differentiating under the integral and integrating by parts, which leaves $n\int_0^\infty g\,dx=n/2$.

The tangential motion contributes energy $kT$ per molecule, apart from terms of second order in $U$. The arriving energy flux is

$$E=\frac{nm}{2}\int_0^\infty x^3g(x-u)\,dx+kT\,\Gamma.$$

At $u=0$, $E_0=2kT\Gamma_0=nkT\bar v/2$. The derivative of the integral at $u=0$ is $3\int_0^\infty x^2g\,dx=3kT/(2m)$, so

$$E-E_0=\left(\frac34+\frac12\right)nkTu=\frac54nkTu.$$

If no heat enters the solid and thermal radiation from the surface is neglected, molecules must leave with $2kT_w\Gamma=E$. To first order,

$$\frac{T_w-T}{T}=\frac{5nkTu/4}{nkT\bar v/2}-\frac{nu/2}{n\bar v/4}
=\frac{5u}{2\bar v}-\frac{2u}{\bar v}=\frac{u}{2\bar v}.$$

The recoil pressure is proportional to $\Gamma\sqrt{T_w}$. Its relative variation changes from $2u/\bar v$ to $2u/\bar v+u/(4\bar v)$, which is larger by a factor of $9/8$. The drag factor becomes

$$1+\frac98\,\frac\pi8=1+\frac{9\pi}{64}=1.4418.$$

An isothermal surface instead emits energy $2kT\Gamma$. The remainder enters the solid as a heat flux

$$\frac54nkTu-nkTu=\frac{pu}{4}=\frac{pU}{4}\cos\chi,$$

where $p=nkT$ and $\chi$ is measured from the upstream pole. Inside a sphere of conductivity $k_s$, the steady temperature variation is $Gr\cos\chi$, which satisfies Laplace's equation. Matching the flux gives $k_sG=pU/4$, and the pole-to-pole difference is

$$\Delta T=2aG=\frac{pUa}{2k_s}. \tag{6}$$

The insulating surface has a difference $TU/\bar v$ between its poles. The isothermal result applies when (6) is much smaller than this. Radiation also evens out the surface temperature: in the gas of part (f), a black insulating surface radiating to surroundings at $T$ would have a drag factor of about 1.43 instead of 1.44.

## (e) Does a temperature gradient add a force?

*Let a monatomic gas have no drift but carry a heat flux $q$ along $z$. Use the leading distortion of the Maxwell distribution, the factor $1+\beta(\xi^2-\tfrac52)\xi_z$ with small $\beta$. The sphere surface has uniform temperature.*

**Solution.** For the undistorted gas, $\langle\xi^2\rangle=3/2$, $\langle\xi^4\rangle=15/4$ and $\langle\xi^6\rangle=105/8$. The distortion carries no mean flow, since

$$\langle v_z\rangle=\frac{\beta c_0}{3}\left(\frac{15}{4}-\frac52\cdot\frac32\right)=0.$$

The diffuse recoil depends on the mean velocity alone, so it vanishes. Both reflection laws leave the force (1). Using $\langle\xi^3\rangle=4/\sqrt\pi$ and $\langle\xi^5\rangle=12/\sqrt\pi$,

$$F_{\rm th}=nm\pi a^2c_0^2\frac\beta3\left(\frac{12}{\sqrt\pi}-\frac52\cdot\frac4{\sqrt\pi}\right)
=\frac{2\sqrt\pi}{3}nma^2c_0^2\beta.$$

The heat flux is

$$q=\frac{nm}{2}\langle v^2v_z\rangle=\frac{nmc_0^3\beta}{6}\left(\frac{105}{8}-\frac52\cdot\frac{15}{4}\right)=\frac58nmc_0^3\beta.$$

Eliminating $\beta$ and using $c_0=\sqrt\pi\,\bar v/2$,

$$F_{\rm th}=\frac{16\sqrt\pi}{15}\frac{a^2q}{c_0}=\frac{32}{15}\frac{a^2q}{\bar v}. \tag{7}$$

The force points along the heat flux, from hot to cold. Equation (7) belongs to the leading distortion. Higher terms of the expansion raise the force at given $q$ by 2 to 3% for hard-sphere molecules and by about 1% for Lennard-Jones argon at 473 K. The shift vanishes for an $r^{-4}$ repulsive potential and is negative for an $r^{-3}$ one. Equation (7) also relies on the two reflection laws and the uniform surface temperature. A diffuse surface that conducts no heat is warmer on the side facing the hot gas, and the energy balance of part (d) then multiplies (7) by $1+5\pi/32=1.49$. Cosine-law scattering that keeps each molecule's speed multiplies both (2) and (7) by $1+\tfrac23\cdot\tfrac23=13/9$.

## (f) What do these forces do to a particle in a deposition reactor?

*An alumina-like sphere of diameter 100 nm is in argon purge gas at 1 Torr and 473 K, with relative speed 1 m/s. Take a density of 3000 kg/m³ and a conductivity of 2 W/(m K). Find the drag, stopping time and settling speed for both reflection laws, and judge the assumptions.*

**Solution.** The gas density is $nm=1.354\times10^{-3}$ kg/m³ and $\bar v=500.7$ m/s. Equation (2) gives

$$F_{\rm spec}=\frac{4\pi}{3}(5.0\times10^{-8})^2(1.354\times10^{-3})(500.7)(1)\ {\rm N}
=7.10\ {\rm fN}.$$

Diffuse recoil adds $0.3927\times7.10=2.79$ fN, for a total of 9.89 fN, or $9.89\times10^{-15}$ N.

The particle mass is $m_p=1.571\times10^{-18}$ kg. In gas at rest, linear drag makes the mean velocity decay as $e^{-t/\tau}$, with $\tau=m_pU/F$. The stopping distance is $U\tau$, and balancing drag against weight gives the settling speed $g\tau$.

| Reflection | $\tau$ (µs) | $U\tau$ (µm) | $g\tau$ (mm/s) |
|---|---:|---:|---:|
| Specular | 221 | 221 | 2.17 |
| Isothermal diffuse | 159 | 159 | 1.56 |

For particle density $\rho_p$ and drag factor $\delta=F/F_{\rm spec}$, $\tau=\rho_pa/(nm\bar v\delta)$. A radius inferred from a measured $\tau$, with the other quantities fixed, is therefore proportional to the assumed $\delta$. Using the diffuse law for a specular sphere makes the radius 39% too large. Using the specular law for a diffuse sphere makes it $1-1/1.393=28\%$ too small. Both errors are relative to the true radius.

The free-molecular and slow-motion assumptions hold well here. With a rough argon collision diameter of 0.36 nm, the mean free path is about 85 µm, some 1700 radii. The ratio $a/\lambda$, which sets the scale of the neglected collisions near the sphere, is 0.06%. The speed ratio is 0.00225, so $s^2/5$ is about $10^{-6}$. Treating the molecules as points is a larger approximation than either: adding half the collision diameter to $a$ raises $\pi a^2$, and with it the drag, by about 0.7%. Equation (6) gives a pole-to-pole difference of $1.7\times10^{-6}$ K, against $473\times1/500.7=0.94$ K for an insulating surface. The particle is isothermal for this purpose.

The pressure and temperature are rough values for a purge step in thermal atomic layer deposition. The relative speed of 1 m/s is chosen for illustration, since a free particle loses it within a few $\tau$. The surface law and the uniformity of the gas are less secure than the assumptions just checked. If 90% of impacts are diffuse, a rough assumed value, (5) lowers the drag factor from 1.393 to 1.353. A particle 20 K hotter than the gas, with fully diffuse reflection, has a factor of 1.401. Without a heat source this excess decays in about 0.7 ms for a rough specific heat of 1000 J/(kg K), so it can affect stopping but not steady settling. A temperature gradient matters more for settling. For 10 K/cm and a rough argon conductivity of 0.025 W/(m K), $q=25$ W/m² and (7) gives 0.27 fN. This is 2.7% of the diffuse drag at 1 m/s but about 17 times the particle's weight of 0.0154 fN. The particle stays isothermal in this heat flux, with a pole-to-pole difference $qa/k_s=6\times10^{-7}$ K against 0.35 K for an insulating surface. The thermal force equals the weight at about 0.6 K/cm, so the settling speeds in the table require a gradient well below that. They are also mean drifts: the thermal speed of the particle along one axis, $\sqrt{kT/m_p}$, is 64.5 mm/s. A free particle also spins thermally, at about $2\times10^6$ rad/s about each axis, or 0.1 m/s at its surface; with diffuse reflection this adds a sideways force of only about $10^{-4}$ of the drag. The model also leaves out non-spherical shape and net uptake of gas during a precursor pulse, neither of which is sized here.

The numerical output below lists the main values and comparisons. Its "radius error from wrong law" is for the diffuse law applied to a specular sphere, relative to the true radius.

## Numbers as computed

```
Speed ratio in low-speed test: 0.001
Diffuse/specular, quadrature: 1.392699
1 + pi/8: 1.392699
Insulating/specular, quadrature: 1.441786
1 + 9 pi/64: 1.441786
Diffuse/specular at s = 1.5: 1.2821
Coefficient of s^2 in specular drag: 0.19986
Monte Carlo speed ratio: 0.5
Monte Carlo diffuse fraction: 0.9
Monte Carlo Tw/T: 1.5
Monte Carlo force, reduced: 3.5034
Monte Carlo standard error: 0.0086
Predicted force, reduced: 3.5023
Argon pressure: 1 Torr
Gas temperature: 473 K
Argon atomic mass: 39.95 u
Particle diameter: 100 nm
Relative speed U: 1 m/s
Particle density, rough: 3000 kg/m^3
Particle conductivity, rough: 2 W/(m K)
Argon collision diameter, rough: 0.36 nm
Argon conductivity, rough: 0.025 W/(m K)
Number density: 2.0415e+22 m^-3
Gas mass density: 0.0013543 kg/m^3
Mean thermal speed: 500.68 m/s
Mean normal emission speed: 393.23 m/s
Speed ratio s: 0.0022537
Mean free path: 85.1 um
Mean free path/radius: 1.7e+03
Specular drag: 7.101 fN
Diffuse recoil part: 2.789 fN
Isothermal diffuse drag: 9.889 fN
Isothermal diffuse drag: 9.889e-15 N
Particle mass: 1.571e-18 kg
Particle weight: 0.0154 fN
Stopping time, specular: 221.2 us
Stopping time, diffuse: 158.8 us
Stopping distance, specular: 221.2 um
Stopping distance, diffuse: 158.8 um
Settling speed, specular: 2.169 mm/s
Settling speed, diffuse: 1.558 mm/s
Collision correction scale a/path: 0.059 %
Finite-speed correction s^2/5: 0.0001 %
Pole-to-pole temperature difference: 1.7e-06 K
Particle hotter than gas by: 20 K
Drag factor for hotter particle: 1.4009
Diffuse fraction, rough: 0.9
Drag factor at this fraction: 1.3534
Particle thermal speed, one axis: 0.0645 m/s
Gas temperature gradient: 10 K/cm
Heat flux: 25 W/m^2
Thermophoretic force: 0.266 fN
Thermophoretic force/diffuse drag: 2.69 %
Thermophoretic force/weight: 17.3
Radius error from wrong law: 39.3 %
```
